# Silicon dioxide thickness from the Si 2p intensity ratio, part 2

A uniform silicon dioxide film of thickness $d$ lies on a thick silicon wafer, with a sharp interface. X-rays eject Si 2p electrons, which give separate oxide and substrate lines of areas $I_{\rm ox}$ and $I_{\rm Si}$, with $R=I_{\rm ox}/I_{\rm Si}$. The aim is to find $d$ from $R$. Lengths are in nanometres, and the emission angle $\theta$ is measured from the surface normal.

Electrons are assumed to travel in straight lines, and those of both lines to have the same attenuation length $\lambda$ in the oxide. The attenuation length in silicon is $\lambda_{\rm Si}$. An electron from depth $z$ in the oxide escapes without loss with probability

$$P=e^{-z/(\lambda\cos\theta)}=e^{-z/L},\qquad L=\lambda\cos\theta .$$

The superscript $\infty$ marks reference areas from very thick oxide and clean silicon:

$$I_{\rm ox}^{\infty}=K y_{\rm ox}n_{\rm ox}\lambda\cos\theta ,\qquad
I_{\rm Si}^{\infty}=K y_{\rm Si}n_{\rm Si}\lambda_{\rm Si}\cos\theta .$$

Here $n$ is a density of silicon atoms, $y$ is an effective line yield, and $K$ collects the flux, photoemission and analyser factors common to both lines; it may depend on $\theta$. The earlier results are

$$\frac{I_{\rm ox}}{I_{\rm ox}^{\infty}}=1-e^{-d/L},\qquad
\frac{I_{\rm Si}}{I_{\rm Si}^{\infty}}=e^{-d/L},\qquad
d=L\ln\!\left(1+\frac{R}{R_\infty}\right),$$

$$R_\infty=\frac{y_{\rm ox}}{y_{\rm Si}}\,
\frac{n_{\rm ox}\lambda}{n_{\rm Si}\lambda_{\rm Si}} .$$

The third result is "the formula" below. Also, $x=d/L$. In part (f), a film is thin when $R/R_\infty$ is small, and the linear estimate is then

$$d\approx L\,\frac{R}{R_\infty}.$$

**Part (g).** A thin gate oxide is examined with aluminium K-alpha radiation. Take the rough typical values $\lambda=3.4$ nm and $R_\infty=0.90$, an angle of $35^\circ$, and a chosen ratio $R=1.00$. Find the thickness, and predict the ratio at $0^\circ$ and $60^\circ$.

**Solution.** The escape depth is

$$L=3.4\times0.8192=2.785\ \text{nm}.$$

The normalized ratio is $1.00/0.90=1.1111$, and $\ln(2.1111)=0.7472$. Thus

$$d=2.785\times0.7472=2.081\ \text{nm}=20.81\ \text{angstrom}.$$

The extra digits serve the comparisons below. With such rough inputs, the thickness is about 2.1 nm. The linear estimate would be 3.095 nm, about 49 percent above the logarithmic result, so this film is not thin in the sense of part (f).

Direct numerical integration over depth, followed by a search for the thickness that gives $R=1$, also yields 2.081 nm. A second test follows one million straight paths backwards from the surface, each ending at a random loss event. The fraction ending in the oxide corresponds to $1-e^{-d/L}$, and it gives 2.083 nm. Both tests use the same loss law as the derivation. They check the integration and inversion, not the behaviour of electrons in a real film.

For the other angles, $d/\lambda=2.081/3.4=0.612$. The prediction is $R=0.90\,(e^{0.612/\cos\theta}-1)$, which gives 0.760 at normal emission and 2.161 at $60^\circ$. These values use one $\lambda$ for all angles. With elastic scattering, treated in part (l), the effective length grows towards grazing emission, so the ratio at $60^\circ$ would be a few percent lower, and the straight-path prediction becomes poor at still larger angles. The oxide has not changed; the longer oblique path has made the measurement more sensitive to the surface.

### (h) How do errors in the inputs affect the thickness?

Find the change in $d$ for small changes in $R$, $R_\infty$, $\lambda$ and $\theta$, varying one at a time.

**Solution.** With $q=R/R_\infty$, a change in $\ln R$ changes $q$ by $dq=q\,d\ln R$. Hence

$$\frac{\partial d}{\partial\ln R}
=L\,\frac{q}{1+q}
=L\left(1-e^{-x}\right).$$

The last step uses $1+q=e^x$. Here the coefficient is 1.466 nm. If $R$ is too high by 10 percent, the full formula gives a thickness that is too large by 0.143 nm. A small relative error in $R_\infty$ has the same size of effect with the opposite sign.

At fixed $R$, $R_\infty$ and $\theta$, the thickness is proportional to $\lambda$. A 10 percent error in $\lambda$ therefore causes a 10 percent error in $d$, or about 0.21 nm here.

For the angle, $\partial d/\partial\theta=-d\tan\theta$ with $\theta$ in radians. An assumed angle that is too large by one degree lowers the result by about 0.025 nm.

### (i) Can the reference ratio be calculated from densities?

Suppose that no reference samples are available and the two line yields are assumed equal. Use mass densities of 2.33 g/cm³ for silicon and 2.20 g/cm³ for the oxide, molar masses of 28.09 and 60.08 g/mol, and $\lambda_{\rm Si}=2.9$ nm. Find the effect on the thickness.

**Solution.** Each formula unit contains one silicon atom, so the atomic density is the mass density times the Avogadro constant divided by the molar mass. This gives

$$n_{\rm Si}=49.95\ \text{nm}^{-3},\qquad
n_{\rm ox}=22.05\ \text{nm}^{-3}.$$

The density ratio is 0.441. Including the two attenuation lengths gives

$$R_\infty^{\rm equal}=0.441\times\frac{3.4}{2.9}\approx0.518 .$$

With $R$ and $L$ held fixed, this reference ratio gives a thickness of 2.996 nm. That is 0.915 nm above the result for $R_\infty=0.90$, a difference of 44 percent relative to 2.081 nm. It is larger than every other shift listed under the neglected effects in the numerical output.

To recover $R_\infty=0.90$ with the same densities and lengths, the yield ratio $y_{\rm ox}/y_{\rm Si}$ must be $0.90/0.518\approx1.74$. This number is an empirical correction. It may contain differences in loss structure, errors in the assumed lengths, and the choice of background. The calculation does not separate these causes.

The practical conclusion is to measure $R_\infty$ with the same peak-fitting procedure as $R$. A calculated value can look reasonable and still move the thickness by a large fraction.

### (j) How good is the assumption of equal attenuation lengths?

Let the substrate electrons have the attenuation length $\lambda(1+\varepsilon)$ in the oxide, while the oxide electrons keep $\lambda$. Find the error made by the formula to first order in $\varepsilon$.

**Solution.** The clean-silicon reference contains no oxide, so $R_\infty$ is unchanged. The film gives

$$\frac{R}{R_\infty}
=\left(1-e^{-x}\right)e^{x/(1+\varepsilon)} .$$

For small $\varepsilon$, $x/(1+\varepsilon)\approx x-\varepsilon x$. The second exponential is then approximately $e^x(1-\varepsilon x)$, and

$$1+\frac{R}{R_\infty}
\approx1+(e^x-1)(1-\varepsilon x)
=e^x-\varepsilon x(e^x-1).$$

Taking out the factor $e^x$ leaves $e^x[1-\varepsilon x(1-e^{-x})]$. With $\ln(1-a)\approx-a$ for small $a$, the apparent thickness $d_{\rm app}$ satisfies

$$d_{\rm app}-d\approx-\varepsilon d\left(1-e^{-x}\right).$$

The sign is reasonable. A longer attenuation length strengthens the substrate line, and the formula reads this as a thinner film.

For a photon energy of roughly 1487 eV and binding energies of roughly 99 and 103 eV, the kinetic energies are 1388 and 1384 eV. The work function is omitted from both, which hardly affects their ratio. If the attenuation length varies roughly as the 0.75 power of energy, $\varepsilon$ is 0.22 percent and the thickness error is $-0.0024$ nm. Equality is thus a good approximation for these two lines. A deliberate inequality of 10 percent would shift the result by $-0.098$ nm.

### (k) What does the formula return for an uneven film?

The thickness varies across the viewed area, but each patch is wide enough to act as a flat film. Compare the apparent thickness with the mean thickness $m$.

**Solution.** Let $t$ be the local thickness, and let angle brackets denote an average over area. The substrate fraction is

$$S=\left\langle e^{-t/L}\right\rangle ,$$

and the oxide fraction is $1-S$. Therefore $1+R/R_\infty=1+(1-S)/S=1/S$, and

$$d_{\rm app}=-L\ln S .$$

An exponential curve lies on or above each of its tangents. The tangent at $t=m$ gives

$$e^{-t/L}\ge e^{-m/L}\left(1-\frac{t-m}{L}\right).$$

The average of $t-m$ is zero, so $S\ge e^{-m/L}$ and $d_{\rm app}\le m$. Thin patches transmit more additional substrate signal than equally displaced thick patches remove.

For two equal areas with thicknesses $m\pm\delta$,

$$S=e^{-m/L}\,\frac{e^{\delta/L}+e^{-\delta/L}}{2}
=e^{-m/L}\cosh\frac{\delta}{L},$$

$$d_{\rm app}=m-L\ln\cosh\frac{\delta}{L}.$$

With $m=2.081$ nm and $\delta=0.5$ nm, the deficit is 0.045 nm. Bare regions can matter more. If a fraction $p$ of the area has no oxide, then $S\ge p$, and the apparent thickness cannot exceed $L\ln(1/p)$ however thick the remaining oxide is.

A finite acceptance angle also requires an average, now over directions. For a uniformly accepting cone of half-angle $10^\circ$, with equal reference signals in all accepted directions, the numerical shift is $+0.021$ nm. Equal reference signals require $K\propto1/\cos\theta$, as when the viewed area grows with tilt. If $K$ does not depend on angle, the directions are weighted by $\cos\theta$ and the shift is smaller, about $+0.013$ nm.

### (l) Is $\lambda$ the inelastic mean free path?

Electrons also scatter elastically. They keep their energy but change direction, so the straight-path assumption fails. Estimate the error made by using the inelastic mean free path as $\lambda$.

**Solution.** A simple simulation uses an inelastic mean free path of 3.8 nm and a transport mean free path of 22 nm, both rough values. The second is the length over which elastic scattering makes the direction random. Emission and scattering are taken as isotropic, and the two materials are given the same mean free paths.

For the film of part (g), the value of $\lambda$ that makes the formula return the true thickness is 3.43 nm, with a statistical error of 0.005 nm. If 3.8 nm is used instead, the result is

$$2.081\times\frac{3.8}{3.43}\approx2.31\ \text{nm},$$

which is 0.22 nm too large.

Real elastic events are more frequent than the transport mean free path suggests, but most change the direction only slightly. The simulation replaces them by rarer, isotropic events, one per 22 nm on average. If each of these removed an electron from the signal, the loss rates would add and the length would be $(1/3.8+1/22)^{-1}=3.24$ nm. In the simulation, some scattered electrons still reach the analyser. The unscattered ones alone would give 3.24 nm, so the larger simulated value means that a greater share of the scattered electrons starts below the film. The formula therefore needs an effective attenuation length suited to the film and geometry. The value found here belongs to this simplified model, to this thickness and to $35^\circ$; in the same model it rises at larger angles. Its statistical error is not its uncertainty: forward-peaked scattering, the anisotropy of 2p emission and the rough transport length can each move it by several hundredths of a nanometre, and together by more than 0.1 nm.

### (m) What if the interface is not sharp?

Between the oxide and silicon there may be atoms with fewer oxygen neighbours than in SiO2. Let this suboxide have thickness $t_s=0.2$ nm, attenuate electrons like the oxide, and contribute to neither fitted line. Find the shift relative to the thickness $d$ of complete oxide.

**Solution.** The oxide line is unchanged, while the substrate line is weakened by a further factor $e^{-t_s/L}$. Hence

$$\frac{R}{R_\infty}=(e^x-1)e^{t_s/L}.$$

The extra factor raises $\ln R$ by $t_s/L$. Multiplying this by the sensitivity from part (h) gives

$$d_{\rm app}-d\approx t_s\left(1-e^{-x}\right)\approx0.105\ \text{nm}.$$

The full formula gives 0.107 nm. The apparent thickness thus includes about half of the suboxide. A reported thickness should state how intermediate lines were assigned.

### (n) What does the result mean for a real gate stack?

Set the example beside real gate oxides, and identify the assumptions that matter most.

**Solution.** A thickness near 2 nm lies in the range of thin silicon dioxide gate insulators. The oxide left beneath a high-k dielectric is often thinner, roughly 1 nm or less. The chosen $\lambda$ and $R_\infty$ are rough typical values for this radiation, not properties measured on a particular wafer. Real stacks can break the assumption of a sharp, pure oxide, because the interface may contain suboxide or a silicate formed with the high-k layer. For the 0.2 nm suboxide considered above, the shift is about 0.11 nm. A silicate would require its own line assignment and attenuation length.

If electrons travel in straight lines, a uniform high-k layer on top weakens both Si 2p lines almost equally, and its attenuation nearly cancels from $R$. Elastic scattering in a layer of heavy atoms mixes the directions of the electrons and can still change $R$; this effect is not included here, and for a layer a few nanometres thick it can be comparable with the suboxide shift. The layer also reduces the signal and so increases the noise relative to the signal. In a crystalline wafer, electron diffraction can also change the substrate line with direction. Its size was not calculated here, but any resulting 10 percent increase in $R$ would add 0.143 nm.

For this example, the difference between the two line energies is a minor concern. The reference ratio and the effective attenuation length matter much more. The result is best reported as about 2.1 nm, together with the values of $R_\infty$ and $\lambda$ on which it depends. The numerical output below lists the inputs and the individual shifts.

## Table of computed values

```
INPUTS (rough typical or chosen)
lambda in oxide = 3.4 nm
lambda in silicon = 2.9 nm
emission angle = 35 degrees
measured-type ratio R, chosen = 1.00
reference ratio Rinf = 0.90
mass density Si = 2.33 g/cm3
mass density SiO2 = 2.20 g/cm3
molar masses Si, SiO2 = 28.09, 60.08 g/mol
WORKED RESULT
cos(theta) = 0.8192
L = lambda cos(theta) = 2.785 nm
R/Rinf = 1.1111
ln(1 + R/Rinf) = 0.7472
thickness d = 2.081 nm = 20.81 angstrom
thickness by depth integral and root = 2.081 nm
thickness from random straight paths = 2.083 nm
linear thin-film estimate = 3.095 nm
sensitivity dd/dlnR = 1.466 nm
predicted R at 0 degrees = 0.760
predicted R at 35 degrees = 1.000
predicted R at 60 degrees = 2.161
REFERENCE RATIO
Si density in Si = 49.95 nm^-3
Si density in SiO2 = 22.05 nm^-3
density ratio oxide/Si = 0.441
Rinf with equal yields = 0.518
yield ratio needed for chosen Rinf = 1.74
thickness with equal-yield Rinf = 2.996 nm
NEGLECTED EFFECTS: apparent minus true thickness
photon energy, rough = 1487 eV
binding energies Si, oxide, rough = 99, 103 eV
kinetic energies Si, oxide = 1388, 1384 eV
assumed power of energy in lambda = 0.75
relative lambda difference = 0.22 percent
shift from line energy difference = -0.0024 nm
shift if substrate lambda is 10 percent longer = -0.098 nm
inelastic mean free path, rough = 3.8 nm
transport mean free path, rough = 22 nm
effective lambda with elastic scattering = 3.43 nm
statistical error of effective lambda = 0.005 nm
shift if inelastic path is used as lambda = +0.22 nm
shift from equal-yield Rinf = +0.915 nm
uneven film, half-areas at d +/- 0.5 nm: -0.045 nm
acceptance cone half-angle 10 degrees: +0.021 nm
uncounted suboxide of 0.2 nm: +0.107 nm
ratio R too high by 10 percent: +0.143 nm
```
